\section*{Roth's g factor and the effective mass from the eight-band Kane model, part 1}

(Sections cited here and not found follow in the second part.)

\section{First derivation: eliminating the valence bands}

\subsection{The physical situation}

Put a conduction electron of InSb in a magnetic field of 1 T. A free electron's two spin states would be separated by about 0.1 meV. In the crystal the separation is more than twenty times larger, and the order of the two states is reversed. In GaAs, whose conduction band is built from the same kind of atomic orbitals, the spin splitting is instead much smaller than that of a free electron. The electron's intrinsic moment is the same in both crystals, so the difference must come from orbital motion. The conduction edge, however, is made of s-like states, which carry no orbital angular momentum. The question is how such a state acquires an orbital moment tied to its spin, and what that moment has to do with the light effective mass of the same electron.

The answer lies in the admixture of valence states. As soon as the electron moves, its wavefunction contains some p-like character from the valence band, where spin-orbit coupling locks the orbital moment to the spin. The eight-band Kane model contains this mechanism and little else. It leads to
\begin{align}
\frac{m_0}{m^*}&=1+\frac{E_p}{3}\left(\frac{2}{E_g}+\frac{1}{E_g+\Delta}\right),\label{mass}\\
g&=2-\frac{2E_p}{3}\,\frac{\Delta}{E_g(E_g+\Delta)}.\label{roth}
\end{align}
Here $E_g$ is the gap, $\Delta$ the spin-orbit splitting of the valence edge, and $E_p$ an energy measuring the momentum coupling between the two bands. Equation \eqref{roth} is Roth's formula. Both equations hold within the eight-band model, to second order in the wave vector and first order in the field.

\subsection{The model and its conventions}

The electron has charge $-e$, with $e>0$, and free mass $m_0$. In a field $\mathbf B=\nabla\times\mathbf A$ its kinetic momentum is $\boldsymbol\pi=\mathbf p+e\mathbf A$, and we write $\boldsymbol\pi=\hbar\mathbf k$. With $\mu_B=e\hbar/2m_0$ and the free-electron $g$ taken as 2, the bare spin energy is $+\mu_B\,\boldsymbol\sigma\cdot\mathbf B$. A positive $g$ therefore means that the state with spin along the field lies higher.

Expand the wavefunction as $\psi=\sum_n F_n(\mathbf r)u_n(\mathbf r)$. The $u_n$ are the cell-periodic functions at the band edges, and the envelopes $F_n$ vary slowly over a unit cell. Since $\boldsymbol\pi$ contains a first derivative, the product rule gives
\begin{equation}
\boldsymbol\pi^2(F_nu_n)=(\boldsymbol\pi^2F_n)u_n+2(\boldsymbol\pi F_n)\cdot(\mathbf pu_n)+F_n\,\mathbf p^2u_n .
\end{equation}
Divide by $2m_0$ and project on $u_m$ over one cell. The last term joins the crystal potential to give the band-edge energy. The first is the free kinetic energy of the envelope. The middle term couples the bands through $\mathbf p_{mn}\cdot\boldsymbol\pi/m_0$, where $\mathbf p_{mn}=\langle u_m|\mathbf p|u_n\rangle$. We neglect the relativistic coupling in which $\boldsymbol\pi$ enters through the spin-orbit operator itself.

The eight functions are $S,X,Y,Z$, each with spin up or down. They can be chosen real, and $\mathbf p=-i\hbar\nabla$ then has purely imaginary matrix elements. Hermiticity makes these antisymmetric, so the diagonal ones vanish. A rotation by $\pi$ about the $x$ axis leaves $S$ and $X$ unchanged but reverses $p_y$ and $p_z$, so among the elements $\langle S|p_i|X\rangle$ only $i=x$ survives. Elements such as $\langle X|p_y|Z\rangle$ change sign when $X$ and $Z$ are exchanged, by antisymmetry. The mirror operation that exchanges $x$ and $z$ requires them to stay the same, so they vanish. One real constant $P$ remains:
\begin{equation}
\langle S|p_j|R_l\rangle=\frac{im_0P}{\hbar}\,\delta_{jl},\qquad
\langle S|H|R_l\rangle=iPk_l,\qquad
E_p=\frac{2m_0P^2}{\hbar^2},
\end{equation}
with $R_l=X,Y,Z$.

Spin-orbit coupling acts within the p states. There the orbital operator is the $l=1$ angular momentum (in units of $\hbar$), whose Cartesian matrices are
\begin{equation}
(L_i)_{jl}=-i\epsilon_{ijl}.\label{Lmat}
\end{equation}
Cubic symmetry and time reversal restrict the coupling to a multiple of $\mathbf L\cdot\boldsymbol\sigma$. With spin $\mathbf s=\boldsymbol\sigma/2$ and $\mathbf J=\mathbf L+\mathbf s$,
\begin{equation}
\mathbf L\cdot\boldsymbol\sigma=2\mathbf L\cdot\mathbf s=\mathbf J^2-\mathbf L^2-\mathbf s^2=j(j+1)-2-\tfrac34 .
\end{equation}
This equals $15/4-11/4=1$ for $j=3/2$ and $3/4-11/4=-2$ for $j=1/2$. The two values differ by 3, so a splitting $\Delta$ requires the coefficient $\Delta/3$. With the conduction edge as the zero of energy and the upper valence edge at $-E_g$, the valence block is
\begin{equation}
H_v=-E_g-\frac{\Delta}{3}+\frac{\Delta}{3}\,\mathbf L\cdot\boldsymbol\sigma .
\end{equation}
Its eigenvalues are $-E_g$ for the fourfold level, called $\Gamma_8$, and $-E_g-\Delta$ for the twofold split-off level, called $\Gamma_7$.

\subsection{Elimination with the operator order kept}

Let $F_S$ be the two-component conduction envelope and $F_l$ the three two-component valence envelopes. Repeated indices are summed. The coupled equations are
\begin{align}
EF_S&=\left(\frac{\hbar^2k^2}{2m_0}+\mu_B\boldsymbol\sigma\cdot\mathbf B\right)F_S+iPk_lF_l,\label{sfull}\\
EF_j&=(H_v)_{jl}F_l-iPk_jF_S .\label{pfull}
\end{align}
The second coupling is the Hermitian conjugate of the first. In \eqref{pfull} the bare kinetic and Zeeman energies of the valence states have been dropped. They would change energy denominators of size $E_g$ by amounts proportional to $k^2$ or $B$. Since the coupling term is already of that order, the resulting error in the conduction energy is of higher order.

Solving \eqref{pfull} for the valence part gives
\begin{equation}
F_j=-iP\,G_{jl}(E)\,k_lF_S,\qquad G(E)=(E-H_v)^{-1}.
\end{equation}
The matrix $G$ contains numbers and spin matrices but no position or momentum, so it commutes with $\mathbf k$. Inserting this in \eqref{sfull} and using $iP\cdot(-iP)=P^2$ gives
\begin{equation}
EF_S=\left[\frac{\hbar^2k^2}{2m_0}+\mu_B\boldsymbol\sigma\cdot\mathbf B+P^2k_jG_{jl}(E)k_l\right]F_S .\label{eff}
\end{equation}
The components of $\mathbf k$ stand in a definite order, and that order must be kept because they do not commute in a magnetic field.

Near the band edge $E$ is small compared with $E_g$, and we set $E=0$ in $G$. To evaluate $G(0)=-H_v^{-1}$ we need the projectors on the two levels. A linear function of $\mathbf L\cdot\boldsymbol\sigma$ that is 1 at the eigenvalue 1 and 0 at $-2$ projects on $j=3/2$. Its complement projects on $j=1/2$:
\begin{equation}
\Pi_{3/2}=\frac{2+\mathbf L\cdot\boldsymbol\sigma}{3},\qquad
\Pi_{1/2}=\frac{1-\mathbf L\cdot\boldsymbol\sigma}{3}.
\end{equation}
Therefore
\begin{equation}
G(0)=\frac{\Pi_{3/2}}{E_g}+\frac{\Pi_{1/2}}{E_g+\Delta}=a+b\,\mathbf L\cdot\boldsymbol\sigma,
\end{equation}
where collecting the two kinds of term gives
\begin{align}
a&=\frac13\left(\frac{2}{E_g}+\frac{1}{E_g+\Delta}\right),\label{adef}\\
b&=\frac13\left(\frac1{E_g}-\frac1{E_g+\Delta}\right)=\frac{\Delta}{3E_g(E_g+\Delta)} .\label{bdef}
\end{align}

\subsection{The mass}

The part $a$ is the unit matrix in the indices $j,l$, so it contributes $P^2ak^2$. Since $P^2=E_p\hbar^2/2m_0$, the terms in $k^2$ add up to
\begin{equation}
\frac{\hbar^2k^2}{2m_0}\,(1+E_pa)=\frac{\hbar^2k^2}{2m^*},
\end{equation}
which is \eqref{mass}. Both valence levels lie below the conduction edge and push it upward as $k$ grows. Both therefore make the electron lighter. The mass is isotropic because $k^2$ is the sole quadratic combination that appears.

\subsection{The g factor}

With \eqref{Lmat}, the part containing $b$ becomes
\begin{equation}
P^2b\,k_j(L_i)_{jl}k_l\,\sigma_i=-iP^2b\,\epsilon_{ijl}k_jk_l\sigma_i=-iP^2b\,\boldsymbol\sigma\cdot(\mathbf k\times\mathbf k).\label{cross}
\end{equation}
For commuting components the cross product of $\mathbf k$ with itself would vanish. In a field its $z$ component is a commutator:
\begin{align}
[\pi_x,\pi_y]&=[p_x+eA_x,\;p_y+eA_y]
=e[p_x,A_y]+e[A_x,p_y]\nonumber\\
&=-i\hbar e\,\partial_xA_y+i\hbar e\,\partial_yA_x=-i\hbar eB_z .
\end{align}
The other components follow by cyclic permutation. Dividing by $\hbar^2$,
\begin{equation}
\mathbf k\times\mathbf k=-\frac{ie}{\hbar}\,\mathbf B .\label{kk}
\end{equation}
Inserting this in \eqref{cross}, the product of the two factors $-i$ is $-1$, and
\begin{equation}
-iP^2b\left(-\frac{ie}{\hbar}\right)\boldsymbol\sigma\cdot\mathbf B
=-\frac{eP^2}{\hbar}\,b\,\boldsymbol\sigma\cdot\mathbf B
=-E_pb\,\mu_B\,\boldsymbol\sigma\cdot\mathbf B .
\end{equation}
The last step uses $eP^2/\hbar=E_p\,e\hbar/2m_0=E_p\mu_B$. Adding the bare spin term gives $\mu_B(1-E_pb)\,\boldsymbol\sigma\cdot\mathbf B$. By definition this is $\tfrac12g\mu_B\,\boldsymbol\sigma\cdot\mathbf B$, so
\begin{equation}
g=2-2E_pb,\label{gb}
\end{equation}
and \eqref{bdef} turns this into Roth's formula \eqref{roth}.

The sign has a direct meaning. For spin along the field the energy is $\mu_BB(1-E_pb)$, and the magnetic moment is minus its derivative, $-\mu_B+E_pb\,\mu_B$. The first part is the spin moment. The second is an orbital moment of opposite direction. It is not the atomic angular momentum of the admixed p states, whose weight in a given Landau level vanishes in proportion to $B$ (in the lowest level of InSb at 1 T it is 0.008 for spin along the field and 0.02 for spin against it). It comes from the cross term between the s part and the p part of the wavefunction, that is, from the current carried by the interband momentum element. When $E_pb$ exceeds 1 the orbital part wins and $g$ is negative.

\subsection{Limits and the link between mass and g}

Written level by level,
\begin{equation}
g=2-\frac{2E_p}{3E_g}+\frac{2E_p}{3(E_g+\Delta)} .\label{levels}
\end{equation}
The $\Gamma_8$ and $\Gamma_7$ levels act against each other in $g$, whereas they act together in the mass. If $\Delta=0$ the two contributions cancel and $g=2$, however light the electron is. A small mass alone therefore does not produce an anomalous $g$. Within the eight-band model, spin-orbit coupling in the valence band is also needed.

The coupling energy can be eliminated. From \eqref{mass},
\begin{equation}
\frac{m_0}{m^*}-1=\frac{E_p}{3}\,\frac{2(E_g+\Delta)+E_g}{E_g(E_g+\Delta)}=\frac{E_p}{3}\,\frac{3E_g+2\Delta}{E_g(E_g+\Delta)} .
\end{equation}
Solving for $E_p/[3E_g(E_g+\Delta)]$ and inserting the result in \eqref{roth} gives
\begin{equation}
g=2-2\left(\frac{m_0}{m^*}-1\right)\frac{\Delta}{3E_g+2\Delta}.\label{massg}
\end{equation}
For $E_g\ll\Delta$ the last fraction tends to $1/2$. If $m^*\ll m_0$ as well, $g\approx-m_0/m^*$. The cyclotron energy is $\hbar eB/m^*=2\mu_BB\,m_0/m^*$, so in this limit the spin splitting $|g|\mu_BB$ approaches half of it.

\subsection{Band-edge values for InSb and GaAs}

We use rough low-temperature parameters. For InSb they are $E_g=0.24$ eV, $\Delta=0.80$ eV and $E_p=23$ eV. For GaAs they are $E_g=1.50$ eV, $\Delta=0.34$ eV and $E_p=26$ eV. For InSb,
\begin{align}
\frac{m_0}{m^*}&=1+\frac{2\times23}{3\times0.24}+\frac{23}{3\times1.04}=1+63.89+7.37=72.26,\\
g&=2-\frac{2\times23}{3\times0.24}+\frac{2\times23}{3\times1.04}=2-63.89+14.74=-47.15 .
\end{align}
Thus $m^*\approx0.014\,m_0$ and $g\approx-47$. For GaAs,
\begin{align}
\frac{m_0}{m^*}&=1+\frac{2\times26}{3\times1.50}+\frac{26}{3\times1.84}=1+11.56+4.71=17.27,\\
g&=2-\frac{2\times26}{3\times1.50}+\frac{2\times26}{3\times1.84}=2-11.56+9.42=-0.14 .
\end{align}
Thus $m^*\approx0.058\,m_0$ and $g\approx-0.14$.

In InSb the gap is 0.3 of $\Delta$, so the $\Gamma_8$ term dominates. This is not yet the limit $E_g\ll\Delta$: the spin splitting is 0.33 of the cyclotron energy, not one half. In GaAs $\Delta$ is small compared with the gap and the two valence terms nearly cancel. Their sum, $-2.14$, then nearly cancels the free-spin value as well. The small GaAs result is a remainder of larger numbers, and it inherits their absolute uncertainties. Using $E_g=1.519$ eV and $\Delta=0.341$ eV in place of the rounded values already moves $g$ to $-0.09$.

\section{Second derivation: counting the couplings of Landau levels}

\subsection{What is taken over}

The conduction edge is at zero energy, and the valence levels $\Gamma_8$ ($j=3/2$) and $\Gamma_7$ ($j=1/2$) lie at $-E_g$ and $-E_g-\Delta$. The s state couples to the p states through $\langle S|H|R_l\rangle=iPk_l$, with $P^2=E_p\hbar^2/2m_0$. The electron has charge $-e$, and $[k_x,k_y]=-ieB/\hbar$ for a field along $z$. The bare spin energy is $s\mu_BB$, with $s=+1$ for spin up, along the field, and $s=-1$ for spin down. Elimination of the valence envelopes gave $m_0/m^*=1+E_pa$ and $g=2-2E_pb$, with
\begin{equation}
a=\frac13\left(\frac2{E_g}+\frac1{E_g+\Delta}\right),\qquad
b=\frac13\left(\frac1{E_g}-\frac1{E_g+\Delta}\right).\label{ab2}
\end{equation}
These two results will now be obtained again without an effective Hamiltonian. We take the Landau levels of the conduction band one at a time, list the valence states that each level can reach, and add up the energy shifts.

\subsection{Landau levels and circular orbitals}

Let the field be uniform and along $z$, and let $k_z=0$. With $\ell^2=\hbar/eB$ and $k_\pm=k_x\pm ik_y$,
\begin{equation}
[k_-,k_+]=i[k_x,k_y]-i[k_y,k_x]=2i[k_x,k_y]=\frac{2}{\ell^2}.
\end{equation}
The operators $\hat a=\ell k_-/\sqrt2$ and $\hat a^\dagger=\ell k_+/\sqrt2$ therefore satisfy $[\hat a,\hat a^\dagger]=1$. They lower and raise the Landau index $n=0,1,2,\dots$. The free kinetic energy follows from
\begin{equation}
k_x^2+k_y^2=\tfrac12(k_+k_-+k_-k_+)=\frac{\hat a^\dagger\hat a+\hat a\hat a^\dagger}{\ell^2}=\frac{2n+1}{\ell^2}.
\end{equation}
Since $\hbar^2/2m_0\ell^2=e\hbar B/2m_0=\mu_BB$, this energy is $(2n+1)\mu_BB$. In the same way,
\begin{equation}
\frac{P^2}{\ell^2}=E_p\,\frac{\hbar^2}{2m_0\ell^2}=E_p\,\mu_BB .\label{unit}
\end{equation}

For the p states we use orbitals with definite $L_z$:
\begin{equation}
|{+1}\rangle=-\frac{X+iY}{\sqrt2},\qquad |{-1}\rangle=\frac{X-iY}{\sqrt2},\qquad |0\rangle=Z .
\end{equation}
Inverting the first two gives
\begin{equation}
X=\frac{|{-1}\rangle-|{+1}\rangle}{\sqrt2},\qquad
Y=\frac{i\left(|{+1}\rangle+|{-1}\rangle\right)}{\sqrt2}.
\end{equation}
The Hamiltonian takes $S$ into $-iP(k_xX+k_yY)$. Collecting the coefficients of the two circular orbitals,
\begin{align}
k_xX+k_yY&=\frac{1}{\sqrt2}\left[(k_x+ik_y)|{-1}\rangle-(k_x-ik_y)|{+1}\rangle\right]\nonumber\\
&=\frac1\ell\left[\hat a^\dagger|{-1}\rangle-\hat a|{+1}\rangle\right].
\end{align}
Acting on the level $n$ with spin $s$, the coupling gives
\begin{equation}
-\frac{iP}{\ell}\left[\sqrt{n+1}\;|{-1},s,n{+}1\rangle-\sqrt n\;|{+1},s,n{-}1\rangle\right].\label{channels}
\end{equation}
There are two channels. In one the Landau index rises by one and the orbital takes $L_z=-1$. In the other the index falls by one and the orbital takes $L_z=+1$. The sum of Landau index and $L_z$ is conserved, and the spin does not change. The level $n=0$ has no second channel.

Eliminating the valence bands has given the mass and Roth's formula for $g$, and the second derivation has so far found the valence states that each conduction Landau level can reach. It remains to find how these states are shared between $\Gamma_8$ and $\Gamma_7$, to add up the level shifts and recover both results, and to examine strong fields and the limits of the model.
